Why tilting a horizontal susceptor evens out the deposition rate

**Question.** In a horizontal reactor the gas loses precursor as it passes over the susceptor, so the film grows more slowly downstream. Tilting the susceptor towards the ceiling reduces this fall. It may seem that this is because the gas accelerates and faster gas has a thinner diffusion layer. Is that the cause, and what tilt is needed?

**Answer**

**What competes along the susceptor**

Let x run along the susceptor from its leading edge and y point from it into the gas. The ceiling is at y = h(x), with

h = H − tx,

where H is the inlet gap and t, the tangent of the tilt angle, is small. The flow is steady and laminar, with volume flow Q per unit width. The precursor is dilute, with constant diffusivity D. It is consumed on reaching the susceptor, so c = 0 at y = 0, and it does not react at the ceiling. Temperature differences are left out at first.

Let c_b be the flow-weighted mean concentration, c_b = (1/Q)∫uc dy, and J the flux to the susceptor, counted positive. What the surface takes, the stream loses:

Q dc_b/dx = −J.

Define the film thickness δ by

J = Dc_b/δ.

Downstream c_b falls. The flux can stay constant if δ falls in the same proportion, so we must find what sets δ.

**What sets the film thickness**

In a thin gap, viscous stress balances the pressure gradient, so u is a parabola in y that vanishes at both walls. With η = y/h,

u = Qg(η)/h, g = 6η(1 − η).

The factor 6 makes the integral of g over the gap equal to one. Continuity, ∂u/∂x + ∂v/∂y = 0, with v = 0 on the susceptor, gives

v = Qgηh′/h, h′ = dh/dx.

Streamlines therefore lie at constant η: as the gap closes, they are all squeezed towards the susceptor.

Now change variables from (x, y) to (x, η). Since ∂η/∂x = −ηh′/h at fixed y,

u ∂c/∂x|_y = (Qg/h)[∂c/∂x|_η − (ηh′/h) ∂c/∂η],

v ∂c/∂y = (Qgηh′/h²) ∂c/∂η.

The terms in h′ cancel in the sum. Neglecting streamwise diffusion, the transport equation u ∂c/∂x + v ∂c/∂y = D ∂²c/∂y² becomes

(Qg/h) ∂c/∂x|_η = (D/h²) ∂²c/∂η².

Multiply by h²/D and define s by ds = D dx/(Qh), with s = 0 at the leading edge:

g ∂c/∂s = ∂²c/∂η².

This equation contains neither the taper nor the speed. Its solutions are sums of modes φ(η)e^(−λs), with

φ″ + λgφ = 0, φ(0) = 0, φ′(1) = 0.

Far enough downstream the mode with the smallest eigenvalue, Λ, dominates. Integrating its equation from 0 to 1 gives φ′(0) = Λ∫gφ dη. The left side is the wall gradient and the integral is the flow-weighted mean, so

J = (D/h)Λc_b, δ = h/Λ.

The developed film is a fixed fraction of the gap, whatever the speed.

The size of Λ can be estimated by hand. It is the minimum of ∫φ′² dη / ∫gφ² dη over functions that vanish at η = 0. Try φ = sin(πη/2). The numerator is π²/8. In the denominator φ² = (1 − cos πη)/2; the cosine term integrates to zero because g is symmetric about mid-gap and cos πη is antisymmetric. The denominator is 1/2, so Λ ≤ π²/4 ≈ 2.467. Numerical solution gives Λ = 2.430.

**Is acceleration the cause?**

In a tilted channel, acceleration and narrowing occur together. To separate them, keep the gap at H and let the side walls converge, so that the width w shrinks as the tilted gap would: w/w₀ = 1 − tx/H. Neglect drag on the side walls and take c uniform across the width. The mean speed rises exactly as under tilt, but v = 0 and the streamlines are not squeezed towards the susceptor. The flow per unit width is now Qw₀/w, so the same equation in η holds with ds = Dw dx/(Qw₀H). The developed film remains H/Λ, and J still falls with c_b.

Speed does matter near the leading edge, where the depleted layer is much thinner than the gap. There u ≈ 6Uy/h, with U the mean speed. Gas at height δ travels x in the time diffusion needs to cross δ:

x/(6Uδ/h) ~ δ²/D, so δ³ ~ Dhx/(6U).

At fixed x and h, doubling the speed raises the flux by about 2^(1/3) ≈ 1.26. Once the layer fills the gap, this dependence of δ on speed disappears.

So tilt works because it narrows the gap through which the precursor must diffuse. In the developed region, "accelerating flow thins the layer" is right only as a description of streamlines being squeezed towards the susceptor.

**The tilt that cancels depletion**

In the developed region J = ΛDc_b/h. Take the logarithmic derivative:

d ln J/dx = d ln c_b/dx − d ln h/dx.

The species balance gives d ln c_b/dx = −ΛD/(Qh), and the taper gives d ln h/dx = −t/h. Hence

d ln J/dx = (t − ΛD/Q)/h.

The two effects cancel when

t = ΛD/Q.

This condition does not contain x, so within the model a straight taper cancels depletion along the whole developed region, not just to first order. For any other slope, dh = −t dx gives

d ln J/d ln h = ΛD/(Qt) − 1, J ∝ h^(ΛD/(Qt) − 1).

With too little tilt the exponent is positive and J falls downstream; with too much it is negative and J rises. As t → 0, d ln J/dx becomes −ΛD/(QH), the exponential depletion of a flat channel.

At fixed temperature and molar flow, D and Q both vary as 1/pressure, so the required tilt does not depend on pressure.

**What remains near the leading edge**

For uniform inlet concentration c_in, the modes are orthogonal with weight g, and the amplitude of mode n is ∫gφₙ dη/∫gφₙ² dη. Its wall gradient is λₙ∫gφₙ dη. Therefore

J = (Dc_in/h) Σ λₙ(∫gφₙ dη)²/(∫gφₙ² dη) e^(−λₙs).

Every term is positive. For the straight taper, s = (D/(Qt)) ln(H/h), so at the cancelling tilt e^(−λₙs) = (h/H)^(λₙ/Λ). The first term, divided by h, is constant. The others add to the rate upstream and die away, leaving a residual fall. Close to the edge J varies in this model as x^(−1/3), whose slope is unbounded, so no finite tilt can cancel it. For the reactor below, streamwise diffusion steepens the fall within about a millimetre of the edge, towards x^(−1/2), which leaves the conclusion unchanged.

**Numbers for a GaAs reactor**

Take trimethylgallium in hydrogen at 150 Torr, H = 2.0 cm and a mean inlet speed of 100 cm/s referred to 700 K, so Q = 200 cm²/s. A rough diffusivity of 0.4 cm²/s at 300 K and 760 Torr, scaled as T^1.7/pressure, gives D = 8.56 cm²/s. Then

t = 2.430 × 8.56/200 = 0.104,

an angle of 5.9°.

Let a static wafer lie between x = 5 and 10 cm. The gap above it closes from 1.48 to 0.96 cm, so the developed film thickness h/Λ falls from 6.1 to 4.0 mm. At the wafer's start the profile is still developing, and the actual film is slightly thinner than this. The remaining precursor fraction c_b/c_in falls from 0.666 to 0.430. At the wafer's end

J/c_in = 2.430 × 8.56 × 0.430/0.960 ≈ 9.3 cm/s.

Multiplying by c_in, for an inlet mole fraction of 10⁻⁴, and by the molar volume of GaAs gives 3.13 μm/h. At the wafer's start the rate is 3.28 μm/h. In the flat channel the rates are 2.58 and 1.87 μm/h. The spread, (maximum − minimum)/mean, drops from 32% to 4.6%.

The ratio of the rate at 10 cm to that at 5 cm separates the causes:

- flat channel: 0.73
- converging side walls, with the same acceleration as under tilt: 0.80
- tilted susceptor: 0.96

Side convergence helps a little because it leaves less susceptor area to consume precursor, not because it thins the film.

The remaining 4.6% comes from the higher modes. The second eigenvalue is 9.71Λ, so relative to the first mode its decay factor is (h/H)^8.71: 0.07 at the wafer's start and 0.002 at its end. A slightly larger tilt compensates over this wafer: 6.5° reduces the spread to 1.9%.

The setting belongs to one flow. If Q is doubled at the same tilt, the developed law gives an end-to-start ratio of (0.960/1.480)^(−1/2) ≈ 1.24. The computed ratio is 1.07, because the entry region is now longer and its fall offsets part of the overcorrection.

**Inertia and streamwise diffusion**

These can be included by treating the channel as a wedge of angle α, with r measured from its apex and η = θ/α. Radial inflow has u_r = −Qg/(αr). Try c = rΦ(η). Convection gives −QgΦ/(αr), and D∇²c gives D(Φ + Φ″/α²)/r. Equating them and multiplying by α²r/D,

Φ″ + [α² + α(Q/D)g]Φ = 0.

The wall flux is DΦ′(0)/α, independent of r, so a uniform rate survives.

For the velocity, the angular component of the momentum equation gives p/ρ = 2νu_r/r plus a function of r, where ν is the kinematic viscosity. Inserting this in the radial equation gives

g″ + 4α²g − (αQ/ν)g² = constant.

With ν = 23.2 cm²/s the inertia coefficient αQ/ν is 0.89, which is not small, yet the effective Λ = αQ/D changes only from 2.430 to 2.421. Inertia alone would raise it to 2.431; the decrease comes from the streamwise-diffusion term α². The angle stays at 5.9°. A two-dimensional solution of the convection-diffusion equation at this angle gives a rate that is constant far from the inlet within discretisation error (a fitted exponent of h of 0.0003, against an exact value of zero).

**Comparison with a real reactor**

The pressure, dilution and growth rate of a few μm/h are of the kind used in low-pressure GaAs growth. Of the simplifications examined here, constant temperature affects the tilt most. Take the susceptor at 950 K and the ceiling at 450 K. Once the temperature profile has developed it depends only on η, so the scaling with h survives with a different Λ:

[P(φ′ + kφT′/T)]′ + Λmφ = 0.

Here P is ρD relative to its value at 700 K, taken as (T/700 K)^0.7; m is the mass flux relative to its mean; and k is the thermal diffusion factor. Now φ is the precursor mass fraction, zero at the susceptor, and the bracket vanishes at the ceiling.

Variable properties alone give Λ = 2.41. Thermal diffusion, which drives the heavy precursor towards the cold ceiling, matters much more: with a rough k = 1, Λ = 1.85. The cancelling tilt of the developed region drops from 5.9° to 4.5°; a kinetic-theory estimate of k, about 1.0 to 1.2 and rising with temperature, would give 4.3–4.4°. Keeping 5.9° would make the developed law rise by about 11% along the wafer, though the remaining fall from the entry region offsets much of this: with k = 1 the end-to-start ratio at 5.9° is about 1.03 if the temperature profile is already developed, and 1.00–1.01 if the gas enters cold. The best tilt for this wafer is then about 5.6–5.9° rather than 6.5°, so 4.5° is not the setting for a wafer this close to the inlet. At a given bulk concentration the flux is also lower, by the factor 1.85/2.43 ≈ 0.76, so the growth rates above are overestimates. Weaker depletion makes up part of this: at 5.9° with a developed temperature profile the rates are about 2.7–2.8 μm/h.

Finite surface reaction matters less here: for a rough sticking probability of 0.1, the surface resistance is only a few per cent of the film resistance at the wafer's end. The Rayleigh number is 7, far below the value of about 1700 at which convection rolls start between rigid plates heated from below. Buoyancy in the developing temperature field near the leading edge, drag and cooling at the side walls, deposition on the ceiling, and decomposition of trimethylgallium in the hot gas, which changes D and k of the diffusing species, are not included.

The tilt formula therefore serves as a starting value for a laminar, transport-limited reactor whose concentration profile has developed before the wafer. Of the corrections estimated here, thermal diffusion is the largest, and its size depends on the rough value of k and on the wall temperatures. The computed values are collected in the numerical output below.

Computed results

```
inlet gap 2.0 cm; mean speed 100 cm/s at 700 K
pressure 150 Torr; TMGa mole fraction 1.0e-04
susceptor 950 K; ceiling 450 K
wafer from 5 to 10 cm
diffusivity at 300 K, 760 Torr (rough) 0.4 cm2/s
diffusivity D in reactor 8.56 cm2/s
kinematic viscosity 23.2 cm2/s
flow per width Q 200 cm2/s; for 10 cm width 9.2 slm
film number Lam 2.4304; plug flow 2.4674
second eigenvalue 23.59; ratio to first 9.71
cancelling slope 0.1040; angle 5.94 deg
gap at wafer start, end 1.480, 0.960 cm
film at wafer start, end 6.09, 3.95 mm
speed at wafer start, end 135, 208 cm/s
bulk fraction left at wafer start, end 0.666, 0.430
depth s at wafer start: flat 0.107, tilted 0.124
growth at 5.0 cm: flat 2.58, tilted 3.28 um/h
growth at 7.5 cm: flat 2.16, tilted 3.16 um/h
growth at 10.0 cm: flat 1.87, tilted 3.13 um/h
wafer (max-min)/mean: flat 32.3 %, tilted 4.6 %
best wafer angle 6.49 deg; spread 1.9 %
marched film number: flow Q 2.430, 2Q 2.431
rate gain at 0.5 cm on doubling flow 1.275
end/start rate, flat channel 0.726
end/start rate, converging side walls 0.799
end/start rate, tilted 0.955
end/start rate, same tilt at 2Q 1.074
2D exponent of gap: full tilt -0.0040, half tilt 0.9918
2D versus thin-gap wafer shape, max difference 0.41 %
2D/thin-gap mean wafer rate 1.007
inertia parameter 0.891; Reynolds number 8.60
Lam with inertia and streamwise diffusion 2.4210
angle with both 5.94 deg
2D exponent at that angle 0.00033
Lam with variable properties 2.405; angle 5.88 deg
thermal diffusion factor (rough) 1.0
Lam with thermal diffusion too 1.853; angle 4.53 deg
end/start developed rate if isothermal tilt is kept 1.108
thermal entry factor at wafer start 0.027
Rayleigh number 7.3; Gr/Re^2 0.140
sticking (rough) 0.1; surface speed 1046 cm/s
surface/film resistance at wafer end 2.07 %
```
